# Aluminium fraction of a partially relaxed AlGaN film from a and c

## Question

I have a c-plane Al$_x$Ga$_{1-x}$N layer, about 500 nm thick, on an AlN template. X-ray diffraction gives $a=0.3130$ nm and $c=0.5075$ nm. I want the aluminium fraction $x$.

If I interpolate linearly between GaN and AlN, the value of $a$ gives $x=0.77$, but the value of $c$ gives $x=0.54$. I understand that the layer is strained, and I don't know how much of the strain has relaxed. I tried to include elasticity with composition-dependent constants and ended up with a cubic equation for $x$. How do I set it up correctly, and how do I know which root is the composition? Do I need the template's lattice parameter?

These are the rough room-temperature constants I am using:

| | $a$ (nm) | $c$ (nm) | $C_{13}$ (GPa) | $C_{33}$ (GPa) |
|---|---|---|---|---|
| GaN | 0.3189 | 0.5185 | 106 | 398 |
| AlN | 0.3112 | 0.4982 | 108 | 373 |

## Answer

You have two unknowns, the composition and the in-plane strain, and two measured numbers. Elasticity supplies the link between them. The template does not enter the equation for $x$; it is needed only afterwards, to express the degree of relaxation.

### The strain condition

Let $a_0(x)$ and $c_0(x)$ be the parameters of the relaxed alloy at the film's own composition. The strains, positive in tension, are

$$\epsilon_a=\frac{a}{a_0(x)}-1,\qquad \epsilon_c=\frac{c}{c_0(x)}-1 .$$

I assume linear elasticity, a uniform layer, the same strain in every in-plane direction, and a surface free of stress. The elastic energy per volume is then

$$W=(C_{11}+C_{12})\epsilon_a^2+2C_{13}\epsilon_a\epsilon_c+\tfrac12C_{33}\epsilon_c^2+\tfrac12C_{44}(\gamma_{yz}^2+\gamma_{xz}^2).$$

The in-plane strain $\epsilon_a$ is imposed on the layer by its growth and cooling on the substrate, and is held fixed here. The remaining strains are free to minimize $W$. Since $C_{44}>0$, the shears $\gamma$ vanish. Setting $\partial W/\partial\epsilon_c=0$ gives

$$2C_{13}\epsilon_a+C_{33}\epsilon_c=0,\qquad \epsilon_c=-D\epsilon_a,\qquad D=\frac{2C_{13}}{C_{33}} .$$

The factor 2 comes from the two in-plane directions. The minus sign says that a layer compressed in the plane expands along $c$. The constants $C_{11}$, $C_{12}$ and $C_{44}$ have dropped out. Inserting the strains gives one equation for $x$:

$$G(x)\equiv\frac{c}{c_0(x)}-1+D(x)\left[\frac{a}{a_0(x)}-1\right]=0. \tag{1}$$

Partial relaxation needs no extra term, because the measured $a$ already contains its effect.

### The cubic

Take all four material parameters linear in $x$. Let the subscript G denote GaN, and let $\Delta$ denote the AlN value minus the GaN value:

$$a_0=a_G+x\,\Delta a,\qquad c_0=c_G+x\,\Delta c .$$

Write $S=C_{33}$, $T=2C_{13}$ and $U=S+T$, each also linear in $x$. Multiplying (1) by $S a_0c_0$ gives

$$F(x)=S a_0(c-c_0)+T c_0(a-a_0)=S a_0c+T c_0a-U a_0c_0=0 .$$

The three products are

$$S a_0=S_Ga_G+(S_G\Delta a+\Delta S\,a_G)x+\Delta S\,\Delta a\,x^2,$$

$$T c_0=T_Gc_G+(T_G\Delta c+\Delta T\,c_G)x+\Delta T\,\Delta c\,x^2,$$

$$a_0c_0=a_Gc_G+Kx+\Delta a\,\Delta c\,x^2,\qquad K=a_G\Delta c+c_G\Delta a .$$

The last one is still to be multiplied by $U_G+x\,\Delta U$, which produces the cubic term. Collecting powers in $F=p_3x^3+p_2x^2+p_1x+p_0$:

$$\begin{aligned}
p_3&=-\Delta U\,\Delta a\,\Delta c,\\
p_2&=\Delta S\,\Delta a\,c+\Delta T\,\Delta c\,a-U_G\,\Delta a\,\Delta c-\Delta U\,K,\\
p_1&=(S_G\Delta a+\Delta S\,a_G)c+(T_G\Delta c+\Delta T\,c_G)a-U_GK-\Delta U\,a_Gc_G,\\
p_0&=S_Ga_Gc+T_Gc_Ga-U_Ga_Gc_G .
\end{aligned}$$

For your constants, $\Delta a=-0.0077$ nm, $\Delta c=-0.0203$ nm, $\Delta S=-25$ GPa, $\Delta T=4$ GPa and $\Delta U=-21$ GPa. For example,

$$p_3=21\times0.0077\times0.0203=0.003283\ \text{GPa nm}^2 .$$

With your $a$ and $c$, the other coefficients are $p_2=-0.242859$, $p_1=3.557483$ and $p_0=-2.044684$, in the same unit. Do not round the individual terms when you evaluate $p_0$, even though the material constants are rough: it is a small difference of large terms, and rounding its three terms to four digits already shifts $x$ by about 0.01. The roots are

$$x=0.5991,\qquad x=19.18,\qquad x=54.20 .$$

### Which root, and why there is no second candidate

A composition must lie between 0 and 1, which leaves $x=0.5991$. The large roots are solutions of the same algebra with the linear interpolations carried far beyond AlN. At $x=19.18$ the interpolated $C_{33}$ is $-82$ GPa, so the stationary point of $W$ is no longer a minimum. At $x=54.20$ both relaxed lattice parameters are negative.

Could another data set put two roots inside $[0,1]$? Differentiate (1), remembering that $\Delta a$ and $\Delta c$ are negative:

$$G'(x)=\frac{c|\Delta c|}{c_0^2}+\frac{D\,a|\Delta a|}{a_0^2}+D'\left(\frac{a}{a_0}-1\right). \tag{2}$$

The first two terms are positive. The third can be negative, but it is small. The quotient rule gives

$$D'=\frac{2(\Delta C_{13}\,C_{33}-C_{13}\,\Delta C_{33})}{C_{33}^2} .$$

The terms in $x$ cancel in the numerator, so it can be evaluated at GaN:

$$2[2\times398-106\times(-25)]=6892\ \text{GPa}^2 .$$

Thus $D$ increases with $x$, and $D'$ is at most $6892/373^2=0.0495$.

Now let $a$ lie anywhere between the AlN and GaN values, and let $c$ be at least 0.95 of the AlN value. Taking the least favourable value of each factor:

- the first term is at least $0.95\,c_A|\Delta c|/c_G^2=0.0357$, where A denotes AlN;
- the second is at least $D_G\,a_A|\Delta a|/a_G^2=0.01255$, where $D_G=0.5327$;
- the third is no more negative than $-0.0495\,(a_G/a_A-1)=-0.00123$.

Hence $G'\geq0.047$, and $G$ rises throughout $[0,1]$. It crosses zero there at most once. It does so if and only if

$$G(0)\leq0\leq G(1).$$

Multiplication by $S a_0c_0$ cannot add a root in this interval, because that factor is positive there.

For your film,

$$G(0)=\frac{0.5075}{0.5185}-1+0.5327\left(\frac{0.3130}{0.3189}-1\right)=-0.03107,$$

$$G(1)=\frac{0.5075}{0.4982}-1+0.5791\left(\frac{0.3130}{0.3112}-1\right)=0.02202 .$$

The signs are right, so there is one admissible root. A straight line through these two points gives a hand estimate:

$$x\approx\frac{G(0)}{G(0)-G(1)}=\frac{0.03107}{0.03107+0.02202}=0.585 .$$

This is 0.014 below the root of the cubic.

The sign condition can fail. Suppose that $a=0.3189$ nm, as in GaN, but $c=0.5200$ nm. Then $G(0)=+0.0029$, and the nearest root is $x=-0.056$. No composition in this model fits those data. The remedy is to re-examine the measurement, the reference constants and the assumption of purely biaxial stress, not to choose another root or round the negative one to zero.

### Checking the answer and reading the strain

At $x=0.5991$ the relaxed alloy has $a_0=0.31429$ nm and $c_0=0.50634$ nm, and $D=0.5597$. Therefore

$$\epsilon_a=\frac{0.3130}{0.31429}-1=-0.41\%,\qquad \epsilon_c=\frac{0.5075}{0.50634}-1=+0.23\% .$$

Indeed $0.5597\times0.41\%=0.23\%$, with the opposite sign, as the strain condition requires.

The degree of relaxation relative to a template with parameter $a_s$ is

$$R=\frac{a-a_s}{a_0(x)-a_s} .$$

It is 0 when the film keeps the template's in-plane parameter and 1 when it has reached its own. With $a_s=0.3112$ nm, the value of relaxed AlN,

$$R=\frac{0.3130-0.3112}{0.31429-0.3112}=0.58 .$$

A value between 0 and 1 is what partial relaxation should give. It is a useful consistency check, but a weaker one than the sign condition, because it depends on the template. If $a_s$ is 0.1 percent smaller, $R$ becomes 0.62 while $x$ does not change. The ratio also loses its meaning as $a_0$ approaches $a_s$, which on AlN happens as $x\to1$.

### Why your two interpolations disagree

Call the strain-free estimates $x_a=(a_G-a)/|\Delta a|$ and $x_c=(c_G-c)/|\Delta c|$. Since $a_0=a_G-x|\Delta a|$ and $c_0=c_G-x|\Delta c|$,

$$a-a_0=(x-x_a)|\Delta a|,\qquad c-c_0=(x-x_c)|\Delta c| .$$

Divide by $a_0$ and $c_0$ to obtain the strains, and insert them in $\epsilon_c+D\epsilon_a=0$:

$$x=\frac{w_cx_c+w_ax_a}{w_c+w_a},\qquad w_c=\frac{|\Delta c|}{c_0},\qquad w_a=\frac{D|\Delta a|}{a_0} .$$

The composition is thus a weighted mean of your two values. The weights depend weakly on $x$, so this is an implicit form of the same equation. At the solution $w_c=0.0401$ and $w_a=0.0137$, giving

$$x=\frac{0.0401\times0.5419+0.0137\times0.7662}{0.0401+0.0137}=0.599 .$$

The result lies nearer to the estimate from $c$ because $w_c$ is about three times $w_a$. In-plane compression makes $a$ too small, which imitates extra aluminium, and makes $c$ too large, which imitates missing aluminium. In a fully relaxed film both strains vanish and $x_a=x_c=x$. In a film fully strained to its template, $a=a_s$ and $R=0$, but (1) still applies unchanged.

### How many digits to believe

For small measurement errors, the change in (1) must vanish:

$$G'\,\delta x+\frac{\delta c}{c_0}+\frac{D\,\delta a}{a_0}=0 .$$

Equation (2) gives $G'=0.05365$ at the solution, so

$$\frac{\partial x}{\partial c}=-\frac{1}{c_0G'}=-36.8\ \text{nm}^{-1},\qquad
\frac{\partial x}{\partial a}=-\frac{D}{a_0G'}=-33.2\ \text{nm}^{-1}.$$

If $a$ and $c$ have independent random errors of 0.00005 nm each, an assumed figure, the error of $x$ is

$$0.00005\sqrt{36.8^2+33.2^2}=0.0025 .$$

If $a$ was calculated from an asymmetric plane spacing with the help of $c$, the two errors are correlated and this formula does not apply. Propagate the errors of the measured angles instead. The choice of reflection matters: with relative errors of $10^{-4}$ in $c$ and in the asymmetric spacing, the error of $x$ is about 0.010 if $a$ comes from $10\bar15$, but about 0.003 if it comes from $11\bar24$ or $20\bar25$.

The systematic effects below were sized one at a time, with everything else held fixed.

- **Reference lattice parameters.** Raising any one of the four binary values by 0.0001 nm raises $x$ by 0.001 to 0.002.
- **Elastic constants.** Raising $D$ by 10 percent shifts $x$ by $+0.004$. Using the GaN ratio at every composition shifts it by $-0.002$. The composition dependence of $D$ therefore matters little for this film, whose strain is small.
- **Nonlinear lattice interpolation.** Suppose that $a_0$ and $c_0$ both lie below the straight lines by $b\,x(1-x)$, with an assumed $b=0.0005$ nm. Then $x$ shifts by $-0.0085$, the largest change in this list. The shift is proportional to $b$ and depends on the relative signs. The same $b$ downward in $a_0$ and upward in $c_0$ nearly cancels ($+0.0005$), while an upward bowing of 0.002 nm in $c_0$ alone gives $+0.017$.
- **Refraction.** This applies if $c$ came from the symmetric 0002 reflection without correction. With refractive index $1-\delta$ and angles measured from the surface, Snell's law gives $\cos\theta=(1-\delta)\cos\theta'$ inside the film. Bragg's law there is $c(1-\delta)\sin\theta'=\lambda$, since the plane spacing is $c/2$. Eliminating $\theta'$ gives, to first order in $\delta$, $c\sqrt{\sin^2\theta-2\delta}=\lambda$, or $c\approx(\lambda/\sin\theta)(1+\delta/\sin^2\theta)$. For $\lambda=0.15406$ nm, $\theta=17.67^\circ$ and a free-electron estimate $\delta=1.35\times10^{-5}$, the true $c$ is larger by 0.00007 nm. With $a$ held fixed, the correction to $x$ is $-0.003$. If $a$ was calculated from an asymmetric plane spacing using the uncorrected $c$, then $a$ must be corrected as well, and the total correction to $x$ can even change sign: for this film in coplanar geometry it is about $+0.006$ with $10\bar15$ and $-0.001$ with $11\bar24$.
- **Temperature.** If the sample was 10 K warmer than the reference data, and both parameters expand by roughly $5\times10^{-6}$ per kelvin, correcting for this raises $x$ by 0.0015.
- **Piezoelectric strain.** A field $E$ along $c$ changes the stress condition to $C_{33}\epsilon_c+2C_{13}\epsilon_a=e_{33}E$. If the voltage across the film is no more than about its gap, roughly 4.8 V over 500 nm, then the average of $E$ over the thickness is at most about 0.1 MV/cm. With a rough $e_{33}=1$ C/m$^2$, the shift is at most about 0.0005 in either direction.
- **Strain measure.** Logarithmic strains in place of $\epsilon_a$ and $\epsilon_c$ shift $x$ by only $+0.0001$.

The degree of relaxation varies with growth conditions, so 0.58 describes this film rather than the material. Of the shifts computed above, the largest comes from the linear lattice interpolation: about 0.01 for the assumed bowing. Real layers may also have a composition or strain that varies with depth. Then no single pair $(a,c)$ describes the film, and the estimates above do not cover that error.

For a uniform layer I would report $x=0.60$, or 60 percent aluminium, with an uncertainty of about 0.01 under the assumptions stated. That figure is the listed effects added in quadrature; their linear sum is nearer 0.03. It grows if the lattice bowing is larger than assumed or if $a$ comes from a reflection such as $10\bar15$. The numerical output gives the unrounded values.

## Computed values

```
GaN a, c (nm): 0.3189 0.5185
AlN a, c (nm): 0.3112 0.4982
GaN C13, C33 (GPa): 106.0 398.0
AlN C13, C33 (GPa): 108.0 373.0
measured a, c (nm): 0.3130 0.5075
cubic p3, p2, p1, p0 (GPa nm^2): 0.003283 -0.242859 3.557483 -2.044684
three roots x (1): 0.5991 19.1834 54.2035
at x=19.18: C33 (GPa) -81.6, a0, c0 (nm) 0.1712 0.1291
at x=54.20: C33 (GPa) -957.1, a0, c0 (nm) -0.0985 -0.5818
G(0), G(1) (1): -0.031070 0.022017
straight-line estimate of x (1): 0.5853
selected x (1): 0.5991 = 59.91 percent Al
relaxed a0, c0 at x (nm): 0.31429 0.50634
C13, C33 at x (GPa): 107.20 383.02
D at x; D of GaN; D of AlN (1): 0.5597 0.5327 0.5791
strain in-plane, along c (percent): -0.4096 0.2293
relaxation R on AlN (1): 0.5830
x from a alone, c alone (1): 0.7662 0.5419
slope bound terms c, a, D (1): 0.03574 0.01255 0.00123
slope bound; smallest sampled slope (1): 0.04706 0.04724
largest error in recovered x (1): 9.4e-09
expanded cell a, c (nm): 0.3189 0.5200
expanded cell G(0), nearest root (1): 0.00289 -0.0557
slope G' at x (1): 0.05365
dx/da, dx/dc (1/nm): -33.20 -36.81
assumed error of a and of c (nm): 0.00005
resulting random error of x (1): 0.0025
shift of x, D raised 10 percent (1): +0.0042
shift of x, GaN ratio D throughout (1): -0.0021
assumed downward bowing of a0 and c0 (nm): 0.0005
shift of x, bowing (1): -0.0085
shift of x, logarithmic strain (1): +0.00014
expansion (1/K), sample hotter by (K): 5.0e-06 10
shift of x, correcting temperature (1): +0.0015
X-ray wavelength (nm), 0002 Bragg angle (deg): 0.15406 17.672
index decrement delta (1): 1.346e-05
refraction correction of c (nm): 0.000074
shift of x, correcting refraction (1): -0.0027
gap (eV), thickness (nm), e33 (C/m2): 4.8 500 1.0
field limit (MV/cm): 0.096
piezoelectric strain limit (1): 2.51e-05
shift of x, piezoelectric, either sign (1): 0.00047
R if template a is 0.1 percent smaller (1): 0.6212
```
